# Allowed metallic-tube fraction for 90 percent yield of a nanotube chip

## Definitions and conventions

A chip contains $N$ transistors, and the channel of each consists of $n$ parallel carbon nanotubes. The total number of tubes is

$$M=nN .$$

Each tube is metallic with probability $p$, independently of all others. All $M$ tubes are distinct: no tube passes through two transistors. A transistor fails if at least one of its tubes is metallic, and the chip fails if at least one transistor fails. There is no repair, no spare transistor and no other kind of fault.

The yield $Y$ is the probability that a chip works. Three abbreviations are useful:

$$\ell=1-Y,\qquad \Lambda=-\ln Y,\qquad x=\frac{\Lambda}{M}.$$

Here $\ell$ is the fraction of chips lost, and $\Lambda$ and $x$ are positive because $Y<1$. The example has $N=10^8$, $n=6$ and $Y=0.90$, so that $M=6\times10^8$, $\ell=0.10$ and $\Lambda=0.10536$.

The quantity sought is the largest allowed $p$. It describes the supply of tubes, not the count on one chip: a working chip has no metallic tube at all.

## The yield and its inversion

A tube is semiconducting with probability $1-p$. By independence, a transistor works with probability $(1-p)^n$. The transistors share no tubes, so their probabilities multiply as well:

$$Y=\left[(1-p)^n\right]^N=(1-p)^M .$$

Only the product $nN$ enters. Taking the logarithm and solving for $p$ gives

$$\ln(1-p)=\frac{\ln Y}{M}=-x,\qquad p=1-e^{-x}. \tag{1}$$

Since $(1-p)^M$ falls as $p$ grows, any smaller $p$ gives a higher yield, and (1) is the upper limit.

## Many tubes at fixed yield

For fixed $Y$ and large $M$, $x$ is small. To obtain the leading term with a definite error, write

$$p=1-e^{-x}=\int_0^x e^{-s}\,ds .$$

For $s>0$ the integrand lies between $1-s$ and $1-s+s^2/2$. Integrating these bounds gives

$$x-\frac{x^2}{2}<p<x-\frac{x^2}{2}+\frac{x^3}{6} .$$

The leading result and its first correction are therefore

$$p=\frac{\Lambda}{M}-\frac{\Lambda^2}{2M^2}+O(M^{-3}). \tag{2}$$

The leading term slightly overestimates $p$. Relative to $p$, its error is

$$\frac{x-p}{p}=\frac{x}{2}+O(x^2).$$

For the chip of the example,

$$p\simeq\frac{0.10536}{6\times10^8}=1.756\times10^{-10}.$$

This is about 0.18 metallic tubes per billion, or one in $5.7\times10^9$. The relative error of the leading term is $8.8\times10^{-11}$, far below any uncertainty in the assumptions.

The correction is easier to see on a small chip. With 100 transistors of six tubes, $M=600$ and $x=1.7560\times10^{-4}$. The correction $x^2/2=1.5\times10^{-8}$ lowers this to $1.7559\times10^{-4}$. In a random sample of 20,000 such chips with this $p$, the working fraction was 0.8976. The expected standard error is 0.0021, so the result agrees with 0.90.

## Small loss: the larger correction

A second small parameter is the loss $\ell$. The probability that at least one tube is metallic cannot exceed the sum of the separate probabilities, so

$$\ell\le Mp .$$

If $Mp=\ell_0$ is chosen, the actual loss is thus at most $\ell_0$. The choice $p=\ell_0/M$ is safe, and here it gives $0.10/(6\times10^8)=1.667\times10^{-10}$. The yield is then 0.9048, a little above the requirement.

To find what this estimate omits, expand the logarithm:

$$\Lambda=-\ln(1-\ell)=\ell+\frac{\ell^2}{2}+O(\ell^3).$$

Insert this into (2), keeping terms through $\ell^2$:

$$p=\frac{1}{M}\left(\ell+\frac{\ell^2}{2}\right)-\frac{\ell^2}{2M^2}+O(\ell^3)
=\frac{\ell}{M}\left[1+\frac{\ell}{2}\left(1-\frac1M\right)+O(\ell^2)\right]. \tag{3}$$

The bracket separates the two corrections. The term $\ell/2$ is 5 percent and raises the estimate to $1.75\times10^{-10}$. The term with $1/M$ is smaller by a factor of $6\times10^8$.

The 5 percent has a simple meaning. Let $\mu=Mp$ be the mean number of metallic tubes per chip. For large $M$ at fixed $\mu$, the fraction of failed chips is $1-e^{-\mu}$. The mean number exceeds this fraction by

$$\mu-(1-e^{-\mu})=\frac{\mu^2}{2}+O(\mu^3).$$

The excess comes from chips with two or more metallic tubes. Such a chip is lost once, however many bad tubes it holds. The allowed mean is therefore $\mu=0.105$, slightly more than the lost fraction 0.10.

## How the yield depends on purity

For a given $p$, the logarithm of the yield is

$$\ln Y=M\ln(1-p)=-Mp-\frac{Mp^2}{2}+O(Mp^3).$$

The form $Y\simeq e^{-Mp}$ thus has a small relative error when $Mp^2/2\ll1$. It does not require $Mp$ itself to be small.

If $p$ is ten times the allowed value, the yield falls to about $0.90^{10}=0.35$. Conversely, accepting a yield of 0.50 raises $\Lambda$ to 0.693, which relaxes $p$ by a factor of only 6.6. A supply with one metallic tube per million puts 600 metallic tubes on an average chip. Its yield in this model is about $10^{-261}$. Purity must be judged against the number of tubes on the chip.

## Why one metallic tube is enough

### Which tubes are metallic

In the nearest-neighbour model of graphene, with hopping energy $\gamma$, the bands are

$$E=\pm\gamma|f|,\qquad f=1+e^{i\alpha}+e^{i\beta},$$

where $\alpha=\mathbf k\cdot\mathbf a_1$ and $\beta=\mathbf k\cdot\mathbf a_2$. The lattice vectors have length $a=\sqrt3\,a_{cc}$ and enclose 60 degrees; $a_{cc}$ is the bond length. A tube $(n_1,n_2)$ has circumference vector $\mathbf C=n_1\mathbf a_1+n_2\mathbf a_2$ and diameter $d=|\mathbf C|/\pi$. The wave function must return to itself around the tube, so

$$n_1\alpha+n_2\beta=2\pi j,\qquad j\ \text{an integer}.$$

Three complex numbers of unit length add to zero only when they point 120 degrees apart. Hence $f=0$ at $(\alpha,\beta)=\pm(2\pi/3,-2\pi/3)$, up to multiples of $2\pi$. These points are allowed if $(n_1-n_2)/3$ is an integer. The tube is then metallic in this model.

For other tubes, expand about a zero of $f$. With small changes $\delta\alpha$ and $\delta\beta$, and with the two phases 120 degrees apart,

$$|f|^2\simeq\delta\alpha^2+\delta\beta^2-\delta\alpha\,\delta\beta .$$

Let $\boldsymbol\kappa$ be the wave vector measured from the zero, and take $\mathbf a_{1,2}=a(\sqrt3/2,\pm1/2)$. Then

$$\delta\alpha^2+\delta\beta^2=a^2\left(\tfrac32\kappa_x^2+\tfrac12\kappa_y^2\right),\qquad
\delta\alpha\,\delta\beta=a^2\left(\tfrac34\kappa_x^2-\tfrac14\kappa_y^2\right).$$

Subtraction gives $|f|^2=\tfrac34a^2\kappa^2$, or $|f|=\tfrac32a_{cc}\kappa$. The bands are therefore $E=\pm\hbar v\kappa$ with $\hbar v=\tfrac32\gamma a_{cc}$.

The allowed lines satisfy $\boldsymbol\kappa\cdot\mathbf C=2\pi(j\mp(n_1-n_2)/3)$. If $n_1-n_2$ is not divisible by 3, the smallest magnitude of the right side is $2\pi/3$. Division by $|\mathbf C|=\pi d$ gives the distance $2/(3d)$ from the zero to the nearest line. The gap is twice the energy there:

$$E_g\simeq2\left(\frac32\gamma a_{cc}\right)\frac{2}{3d}=\frac{2\gamma a_{cc}}{d}. \tag{4}$$

The three remainders of $n_1-n_2$ on division by 3 occur about equally often in a large set of tubes. Among the 508 chiralities with diameters from 0.8 to 2.4 nm, counting mirror forms separately, the metallic share is 0.337. Reading this as the as-grown fraction assumes that growth favours no chirality.

For the $(17,0)$ tube, take the rough typical values $\gamma=2.7$ eV and $a_{cc}=0.142$ nm. With $d=1.331$ nm, (4) gives

$$E_g\simeq\frac{2(2.7\ \text{eV})(0.142\ \text{nm})}{1.331\ \text{nm}}=0.576\ \text{eV}.$$

The full nearest-neighbour bands give 0.586 eV. The difference comes from the higher terms in the expansion of $f$. Over the diameter range above, the full gap differs from (4) by at most 2.7 percent of the value given by (4).

### Leakage

At small drain bias, a ballistic tube with one open subband has conductance $G_{on}=4e^2/h$, which is 155 microsiemens. The factor 4 counts two spins and two valleys. In the off state the Fermi level lies at midgap. Let $\Delta=E_g/2$, and let $F(E)=1/(1+e^{E/kT})$ be the Fermi function with energy measured from midgap. If the leads pass both carriers freely, electrons above the gap and holes below it contribute equally:

$$\frac{G_{off}}{G_{on}}=2\int_\Delta^\infty\left(-\frac{dF}{dE}\right)dE=2F(\Delta)=\frac{2}{1+e^{E_g/(2kT)}}\equiv r. \tag{5}$$

At 300 K, $kT=0.02585$ eV and the exponent is $0.586/0.0517=11.3$. The on/off ratio $1/r$ is $4.2\times10^4$. At 358 K, a plausible temperature for a warm chip, it falls to $6.7\times10^3$.

Now let one of the six tubes be metallic. Its ballistic conductance is also $4e^2/h$ and does not switch off, so

$$\frac{G_{on}^{total}}{G_{off}^{total}}=\frac{6}{1+5r}\simeq6 .$$

For a logic transistor that needs a ratio of thousands, this is a failure. A small gap does not help: for a tube with a gap of 30 meV, (5) gives an on/off ratio of only 1.4 at 300 K. In the yield formula, such a tube must be counted as metallic.

### Tunnelling through the channel

Equation (5) omits tunnelling from source to drain. Near the gap, one valley of the tube is described by

$$H=-i\hbar v\sigma_z\partial_x+\Delta\sigma_x$$

in a channel of length $L$; the leads are taken as gapless. The equation $H\psi=E\psi$ becomes $\partial_x\psi=A\psi$, with

$$A=\frac{i}{\hbar v}\sigma_z(E-\Delta\sigma_x).$$

Because $\sigma_z$ and $\sigma_x$ anticommute, $A^2=(\Delta^2-E^2)/(\hbar v)^2\equiv\kappa_b^2$. The matrix that carries $\psi$ across the channel is thus

$$W=e^{AL}=\cosh\kappa_bL+\frac{A}{\kappa_b}\sinh\kappa_bL .$$

An incident wave of unit amplitude with reflected amplitude $\rho$ obeys $W(1,\rho)^T=(t,0)^T$. Since $A$ has zero trace, $\det W=1$, and elimination of $\rho$ gives $t=1/W_{22}$. With $A_{22}=-iE/(\hbar v)$,

$$|t|^2=\left[\cosh^2\kappa_bL+\frac{E^2\sinh^2\kappa_bL}{\Delta^2-E^2}\right]^{-1}
=\left[1+\frac{\Delta^2\sinh^2\kappa_bL}{\Delta^2-E^2}\right]^{-1}.$$

For $L=20$ nm and $\hbar v=0.575$ eV nm, the midgap value is $5.6\times10^{-9}$. Averaged over thermal energies inside the gap at 300 K, tunnelling adds 0.3 percent to the leakage of (5), which assumes unit transmission outside the gap. With the abrupt channel ends assumed here, tunnelling is thus negligible at this length and small bias. Reflection matters more: waves with energies just outside the gap are partly reflected, and the total leakage is only about one third of (5).

This reduction depends on the channel ends. If the gap opens gradually, reflection is weaker. If it reaches its full value only near the middle of the 20 nm, tunnelling can dominate and (5) underestimates the leakage. A shorter channel has the same effect: for $L=10$ nm the midgap probability is $1.5\times10^{-4}$, already above $r=2.4\times10^{-5}$. The on/off ratios from (5) are therefore estimates for a long channel with a fully developed gap, not safe bounds.

## What sorting must achieve

Let a sorting pass retain a fraction $R_m$ of the metallic tubes and $R_s$ of the semiconducting ones. The odds $p/(1-p)$ are then multiplied by $R_m/R_s$. Starting from one third metallic, the odds are $1/2$. They must be reduced by

$$\frac{1/2}{p/(1-p)}\simeq\frac{1}{2(1.756\times10^{-10})}=2.85\times10^9 .$$

If every pass divides the odds by 100, independently of earlier passes, the number needed is $\log_{10}(2.85\times10^9)/2=4.7$, hence five. Four passes leave $p\simeq5\times10^{-9}$, so $Mp=3$ and the yield is only about 5 percent. Five leave $5\times10^{-11}$ and a yield of about 97 percent.

Removing metallic tubes after placement changes the failure rule. Suppose removal is perfect and a transistor works with any surviving tube. It then fails only if all its tubes were metallic, with probability $p^n$. For unsorted tubes,

$$N\left(\frac13\right)^6=1.37\times10^5$$

transistors would be left empty. The yield is now $(1-p^n)^N\simeq e^{-Np^n}$, which allows

$$p\simeq\left(\frac{\Lambda}{N}\right)^{1/6}=(1.05\times10^{-9})^{1/6}\simeq0.03 .$$

Perfect removal would thus relax the supply requirement to about 3 percent. The price is a varying drive current, since some transistors keep fewer than six tubes.

## When the tubes are not independent or not six

**Shared tubes.** Suppose blocks of $s$ transistors share the same six tubes. There are then $M/s$ distinct tubes, and (1) gives

$$p_s=1-e^{-sx}\simeq sx\left(1-\frac{sx}{2}\right).$$

For $s=10$ the allowed fraction is $1.756\times10^{-9}$, ten times larger. A metallic tube now destroys ten transistors, but one was already enough to lose the chip.

**Random tube number.** Let the number of tubes in a transistor follow a Poisson distribution with mean $\nu$. The probability that none is metallic is

$$\sum_{k=0}^{\infty}e^{-\nu}\frac{\nu^k}{k!}(1-p)^k=e^{-\nu}e^{\nu(1-p)}=e^{-\nu p}.$$

For $\nu=6$ the metallic requirement is unchanged at leading order. The sum, however, includes transistors with no tube, and there are $Ne^{-6}=2.5\times10^5$ of them. A working transistor must have at least one tube, so its probability is $e^{-\nu p}-e^{-\nu}$. For small $\nu p$ and $e^{-\nu}$,

$$-\ln Y\simeq N(\nu p+e^{-\nu}).$$

Even with $p=0$, 90 percent yield requires $\nu\simeq\ln(N/\Lambda)=20.7$. If half of $\Lambda$ is assigned to each kind of fault, then $\nu=\ln(2N/\Lambda)=21.4$ and $p=\Lambda/(2N\nu)=2.5\times10^{-11}$. This is seven times stricter than the result for exactly six tubes. The equal split is not the best one. The allowed fraction $p=(\Lambda/N-e^{-\nu})/\nu$ is largest when its derivative with respect to $\nu$ vanishes, which gives $(\nu+1)e^{-\nu}=\Lambda/N$. Then $\nu=23.9$ and $p=e^{-\nu}=4.2\times10^{-11}$, still about four times stricter.

**Variation between chips.** Suppose $p$ is uniform within a chip but varies between chips with an exponential distribution of mean $\bar p$. For small $p$, the average yield is

$$\bar Y=\int_0^\infty e^{-u}e^{-M\bar p u}\,du=\frac{1}{1+M\bar p},\qquad
\bar p=\frac{1/\bar Y-1}{M}.$$

At $\bar Y=0.90$ this gives $\bar p=1.85\times10^{-10}$, about 5 percent above the value without variation. At low yield the effect is large: for $M\bar p=600$ the average yield is $1/601$ instead of $10^{-261}$, because a few chips come from nearly pure material.

## Relation to real devices

The example resembles logic transistors made from aligned tubes somewhat over 1 nm in diameter, with several tubes per channel. Its fixed tube number is an idealization; with Poisson placement, the demand on $p$ tightens by a factor of at least four, as found above, and the mean tube number must more than triple. Some circuits may also tolerate a leaky transistor. If a metallic tube causes a chip fault with probability $c$, independently of the others, $p$ is replaced by $cp$ in the yield, and the allowed fraction becomes about $1.8\times10^{-10}/c$. Contact resistance, scattering and high drain bias, including band-to-band tunnelling, are absent from the leakage estimate. They affect which tubes count as faulty, whereas (1) holds for any independent tube fault of probability $p$ that is fatal to the chip. The main values are collected in the numerical output below.

## Numbers as computed

```
transistors on the chip: 1e+08
tubes per transistor: 6
tubes on the chip: 6.0e+08
required yield: 0.90
minus ln(yield): 0.10536
allowed metallic fraction: 1.7560e-10
same, metallic tubes per billion: 0.1756
one metallic tube allowed in: 5.695e+09 tubes
relative error of logarithmic estimate: 8.78e-11
union-bound fraction: 1.6667e-10
yield at union-bound fraction: 0.90484
mean metallic tubes per chip: 0.10536
sampled yield, 100-transistor chips: 0.8976
its expected standard error: 0.0021
allowed fraction for those chips: 1.7559e-04
chiralities counted, 0.8 to 2.4 nm: 508
metallic share of chiralities: 0.3366
largest relative error of simple gap law: 0.027
hopping energy: 2.7 eV
bond length: 0.142 nm
diameter of (17,0) tube: 1.331 nm
its zone-folding gap: 0.586 eV
its gap from simple law: 0.576 eV
on-conductance per tube: 155.0 microsiemens
thermal energy at 300 K: 0.02585 eV
on/off ratio, no metallic tube, 300 K: 4.182e+04
on/off ratio, no metallic tube, 358 K: 6.667e+03
on/off ratio, one metallic of six, 300 K: 5.999
small gap tried: 30 meV
on/off ratio of small-gap tube, 300 K: 1.39
channel length: 20 nm
hbar times band velocity: 0.575 eV nm
midgap tunnelling probability: 5.64e-09
tunnelling/over-barrier leakage, 300 K: 3.01e-03
needed reduction of metallic odds: 2.847e+09
sorting passes at factor 100 each: 5
empty transistors after in-place removal: 1.372e+05
transistors per shared-tube block: 10
allowed fraction with shared tubes: 1.7560e-09
empty transistors, Poisson mean 6: 2.479e+05
Poisson mean for 90% without empties: 20.67
allowed mean fraction, exponential spread: 1.8519e-10
metallic tubes per chip at p = 1e-6: 600
log10 of yield at p = 1e-6: -260.6
```
